Dear colleague,

The exchange-correlation magnetic field of spin density functional theory exerts no net torque on the magnetisation that produces it, and if that magnetisation is turned as a whole, the field turns with it. I shall derive both statements for you from one symmetry, work out what they imply for the torque at a single point, and finish with numbers for a conical spiral in the uniform electron gas.

\medskip\noindent\textbf{Premises and conventions.}
My first premise is the Hamiltonian. There are $N$ nonrelativistic electrons of mass $m_e$, with
\begin{equation}\label{eq:H}
\hat H=\hat T+\hat W+\sum_{i=1}^{N}\bigl[v(\mathbf r_i)+\mathbf b(\mathbf r_i)\cdot\boldsymbol\sigma_i\bigr],
\end{equation}
where $\hat T=\sum_i\hat{\mathbf p}_i^2/2m_e$ and $\hat W=\frac12\sum_{i\ne i'}w(\mathbf r_i-\mathbf r_{i'})$. Here $w$ is the Coulomb repulsion, which does not depend on spin, $v$ is the external scalar potential, and $\boldsymbol\sigma_i$ is the vector of Pauli matrices of electron $i$. Your applied field $\mathbf B$ enters through the Zeeman term with a $g$ factor of 2, so that $\mathbf b=\mu_B\mathbf B$, with $\mu_B$ the Bohr magneton, has the dimension of an energy. The Hamiltonian contains no spin-orbit coupling, no magnetic dipole interaction and no coupling of $\mathbf B$ to the orbital motion.

My second premise concerns the region of integration. It is either all space, with wave functions that decay fast enough for surface integrals at infinity to vanish, or a periodic box, in which case $w$ is the periodic Coulomb interaction with a neutralising background. In both cases the integral of a divergence is zero.

A state is a density operator $\hat\Gamma$ on antisymmetric wave functions, with finite kinetic energy. Its density and magnetisation are
\begin{equation}\label{eq:dens}
n(\mathbf r)=\mathrm{Tr}\Bigl[\hat\Gamma\sum_i\delta(\mathbf r-\mathbf r_i)\Bigr],\qquad
\mathbf m(\mathbf r)=\mathrm{Tr}\Bigl[\hat\Gamma\sum_i\boldsymbol\sigma_i\,\delta(\mathbf r-\mathbf r_i)\Bigr].
\end{equation}
Thus $\mathbf m$ has the dimension of a number density. The density of spin angular momentum is $\hbar\mathbf m/2$, and the density of magnetic moment is $-\mu_B\mathbf m$. I call a pair $(n,\mathbf m)$ admissible if at least one state produces it.

For any real vector $\mathbf a$, the multiplication rule of the Pauli matrices gives
\begin{equation}\label{eq:pauli}
\boldsymbol\sigma\,(\mathbf a\cdot\boldsymbol\sigma)=\mathbf a+\mathrm i\,\mathbf a\times\boldsymbol\sigma,\qquad
[\mathbf a\cdot\boldsymbol\sigma,\boldsymbol\sigma]=-2\mathrm i\,\mathbf a\times\boldsymbol\sigma ,
\end{equation}
where the second relation is the adjoint of the first minus the first. In the Heisenberg equation for a spin $\hbar\boldsymbol\sigma/2$, the Zeeman term therefore contributes $(\mathrm i/\hbar)[\mathbf b\cdot\boldsymbol\sigma,\hbar\boldsymbol\sigma/2]=\mathbf b\times\boldsymbol\sigma$. This fixes the sign of the torque: a field $\mathbf b$ exerts the torque density $\mathbf b\times\mathbf m$.

\medskip\noindent\textbf{The functional and its field.}
For an admissible pair I define two functionals by constrained search over all states that produce it:
\begin{equation}\label{eq:search}
F[n,\mathbf m]=\inf_{\hat\Gamma\to(n,\mathbf m)}\mathrm{Tr}\bigl[\hat\Gamma(\hat T+\hat W)\bigr],\qquad
T_s[n,\mathbf m]=\inf_{\hat\Gamma\to(n,\mathbf m)}\mathrm{Tr}\bigl[\hat\Gamma\hat T\bigr].
\end{equation}
By the variational principle, the ground-state energy of \eqref{eq:H} is the infimum of $F+\int(vn+\mathbf b\cdot\mathbf m)\,d^3r$ over admissible pairs. The exchange-correlation energy is
\begin{equation}\label{eq:Exc}
E_{xc}[n,\mathbf m]=F[n,\mathbf m]-T_s[n,\mathbf m]-E_H[n],
\end{equation}
with the Hartree energy $E_H=\frac12\iint n(\mathbf r)\,w(\mathbf r-\mathbf r')\,n(\mathbf r')\,d^3r\,d^3r'$. Neither $v$ nor $\mathbf b$ appears in these definitions, so the direction of your applied field is not built into $E_{xc}$.

My third premise is that $E_{xc}$ is differentiable at the pair considered. By this I mean that there are functions $v_{xc}(\mathbf r)$ and $\mathbf b_{xc}(\mathbf r)$ such that, along every smooth path $(n_\eta,\mathbf m_\eta)$ of admissible pairs passing through that pair at $\eta=0$,
\begin{equation}\label{eq:deriv}
\frac{dE_{xc}}{d\eta}\bigg|_{0}=\int\Bigl(v_{xc}\,\frac{\partial n_\eta}{\partial\eta}+\mathbf b_{xc}\cdot\frac{\partial\mathbf m_\eta}{\partial\eta}\Bigr)_{0}\,d^3r ,
\end{equation}
and that this relation determines $\mathbf b_{xc}$ uniquely and $v_{xc}$ up to a constant, which is free because $N$ is fixed. The field $\mathbf b_{xc}=\delta E_{xc}/\delta\mathbf m$ is the exchange-correlation magnetic field, in energy units. Its torque density is
\begin{equation}\label{eq:tau}
\boldsymbol\tau(\mathbf r)=\mathbf b_{xc}(\mathbf r)\times\mathbf m(\mathbf r).
\end{equation}

\medskip\noindent\textbf{Step 1: turning all the spins.}
Choose a unit vector $\mathbf u$ and an angle $\alpha$, both independent of position, and form
\begin{equation}\label{eq:U}
\hat U=\prod_{i=1}^{N}\exp\Bigl(-\frac{\mathrm i\alpha}{2}\,\mathbf u\cdot\boldsymbol\sigma_i\Bigr).
\end{equation}
This operator is unitary. It treats all electrons alike, so it maps antisymmetric wave functions to antisymmetric ones. To find its action on a spin, put $\boldsymbol\sigma_i(\alpha)=\hat U^\dagger\boldsymbol\sigma_i\hat U$. The Pauli matrices of different electrons commute, so differentiation and \eqref{eq:pauli} give
\begin{equation}
\frac{d\boldsymbol\sigma_i(\alpha)}{d\alpha}=\frac{\mathrm i}{2}\,\hat U^\dagger[\mathbf u\cdot\boldsymbol\sigma_i,\boldsymbol\sigma_i]\hat U=\mathbf u\times\boldsymbol\sigma_i(\alpha).
\end{equation}
This linear equation, with the initial value $\boldsymbol\sigma_i(0)=\boldsymbol\sigma_i$, has the solution
\begin{equation}\label{eq:R}
\hat U^\dagger\boldsymbol\sigma_i\hat U=R\,\boldsymbol\sigma_i,\qquad
R\,\mathbf a=\mathbf a\cos\alpha+(\mathbf u\times\mathbf a)\sin\alpha+\mathbf u\,(\mathbf u\cdot\mathbf a)(1-\cos\alpha).
\end{equation}
The matrix $R$ is the right-handed rotation by $\alpha$ about $\mathbf u$. Every proper rotation is obtained from some choice of $\mathbf u$ and $\alpha$.

Now let $\hat\Gamma$ produce $(n,\mathbf m)$, and consider $\hat\Gamma'=\hat U\hat\Gamma\hat U^\dagger$. The operator $\hat U$ commutes with all positions. Using the cyclic property of the trace in \eqref{eq:dens}, and then \eqref{eq:R}, we obtain
\begin{equation}\label{eq:rotdens}
n'(\mathbf r)=n(\mathbf r),\qquad \mathbf m'(\mathbf r)=R\,\mathbf m(\mathbf r).
\end{equation}
The argument $\mathbf r$ is the same on both sides. Each vector $\mathbf m(\mathbf r)$ is turned where it stands, and your sample stays in place.

\medskip\noindent\textbf{Step 2: invariance of the energy.}
The operators $\hat T$ and $\hat W$ contain no spin matrices, so they commute with $\hat U$, and
\begin{equation}\label{eq:equal}
\mathrm{Tr}[\hat\Gamma'\hat T]=\mathrm{Tr}[\hat\Gamma\hat T],\qquad
\mathrm{Tr}[\hat\Gamma'\hat W]=\mathrm{Tr}[\hat\Gamma\hat W].
\end{equation}
By \eqref{eq:rotdens}, the map $\hat\Gamma\mapsto\hat\Gamma'$ sends the states that produce $(n,\mathbf m)$ to states that produce $(n,R\mathbf m)$. The rotation by $-\alpha$ inverts it, so it pairs the two sets one to one. By \eqref{eq:equal}, paired states have equal kinetic energies and equal interaction energies. Each search in \eqref{eq:search} therefore runs over the same set of numbers for $(n,R\mathbf m)$ as for $(n,\mathbf m)$ and has the same infimum, whether or not a state attains it. Hence $F$ and $T_s$ are separately invariant. The Hartree energy is unchanged because $n$ is unchanged, and \eqref{eq:Exc} gives
\begin{equation}\label{eq:inv}
E_{xc}[n,R\mathbf m]=E_{xc}[n,\mathbf m]
\end{equation}
for every admissible pair and every position-independent rotation $R$.

\medskip\noindent\textbf{Step 3: the net torque.}
Keep $\mathbf u$ fixed and use $\alpha$ as the path parameter in \eqref{eq:deriv}. By Step 1 the path $(n,R\mathbf m)$ consists of admissible pairs. Along it $n$ is constant, and \eqref{eq:R} gives $\partial(R\mathbf m)/\partial\alpha=\mathbf u\times\mathbf m$ at $\alpha=0$. The energy is constant by \eqref{eq:inv}, so
\begin{equation}
0=\int\mathbf b_{xc}\cdot(\mathbf u\times\mathbf m)\,d^3r=\mathbf u\cdot\int\mathbf m\times\mathbf b_{xc}\,d^3r .
\end{equation}
In the last step I permuted the triple product cyclically and took the constant vector $\mathbf u$ outside the integral. Choosing $\mathbf u$ along each of the three axes in turn shows that all three components of the integral vanish:
\begin{equation}\label{eq:ztt}
\boxed{\;\int\mathbf m(\mathbf r)\times\mathbf b_{xc}(\mathbf r)\,d^3r=\mathbf 0\;}
\end{equation}
This is the zero-torque theorem; with \eqref{eq:tau} it reads $\int\boldsymbol\tau\,d^3r=\mathbf 0$. Because $\mathbf u$ had to be constant, we have obtained three conditions on the integral, and no condition at an individual point.

\medskip\noindent\textbf{Step 4: the field of a rotated magnetisation.}
Fix $R$ and take any smooth admissible path $(n_\eta,\mathbf m'_\eta)$ through $(n,R\mathbf m)$. Then $(n_\eta,R^{-1}\mathbf m'_\eta)$ is an admissible path through $(n,\mathbf m)$, and by \eqref{eq:inv} the energies on the two paths agree at each $\eta$. Applying \eqref{eq:deriv} to the second path gives
\begin{equation}
\frac{d}{d\eta}E_{xc}[n_\eta,\mathbf m'_\eta]\bigg|_0
=\int\Bigl(v_{xc}\,\frac{\partial n_\eta}{\partial\eta}+\mathbf b_{xc}\cdot R^{-1}\frac{\partial\mathbf m'_\eta}{\partial\eta}\Bigr)_0\,d^3r ,
\end{equation}
where $v_{xc}$ and $\mathbf b_{xc}$ belong to $(n,\mathbf m)$. A rotation preserves scalar products, so $\mathbf b_{xc}\cdot R^{-1}\mathbf a=(R\,\mathbf b_{xc})\cdot\mathbf a$ for any $\mathbf a$. The right side thus has the form \eqref{eq:deriv} with the field $R\,\mathbf b_{xc}$. The derivative therefore exists at the rotated pair. It is unique there, because a second field could be rotated back to give a second field at $(n,\mathbf m)$. We conclude that
\begin{equation}\label{eq:cov}
\boxed{\;\mathbf b_{xc}[n,R\mathbf m](\mathbf r)=R\,\mathbf b_{xc}[n,\mathbf m](\mathbf r)\;}
\end{equation}
while $v_{xc}$ is unchanged up to its free constant.

Equations \eqref{eq:ztt} and \eqref{eq:cov} hold under the three premises, and I have not assumed that the pair is the ground state in your applied field. Steps 3 and 4 drew on \eqref{eq:deriv} and \eqref{eq:inv} and on no other property of the energy, so they apply as well to any model functional that is differentiable and invariant.

One consequence follows at once. If $\mathbf m$ is collinear, lying everywhere along a fixed axis $\mathbf u$, then rotations about $\mathbf u$ leave it unchanged. By \eqref{eq:cov} they leave $\mathbf b_{xc}$ unchanged too, so $\mathbf b_{xc}$ lies along $\mathbf u$ and $\boldsymbol\tau$ vanishes at every point. A local torque requires a noncollinear magnetisation.

\medskip\noindent\textbf{Step 5: the torque at a point.}
For this step I add a fourth premise: the densities of a ground state $\Psi$ of \eqref{eq:H} are reproduced by two-component Kohn-Sham spinors $\psi_\nu$, with occupations $f_\nu$, that obey
\begin{equation}\label{eq:KS}
\Bigl[-\frac{\hbar^2}{2m_e}\nabla^2+v_s+\mathbf b_s\cdot\boldsymbol\sigma\Bigr]\psi_\nu=E_\nu\psi_\nu,\qquad \mathbf b_s=\mathbf b+\mathbf b_{xc}.
\end{equation}
Here $v_s=v+\delta E_H/\delta n+v_{xc}$ and $\mathbf m=\sum_\nu f_\nu\psi_\nu^\dagger\boldsymbol\sigma\psi_\nu$. Define the Kohn-Sham current of magnetisation in the spatial direction $j$, a vector in spin space, by
\begin{equation}
\mathbf J^s_j=\frac{\hbar}{m_e}\sum_\nu f_\nu\,\mathrm{Im}\bigl(\psi_\nu^\dagger\boldsymbol\sigma\,\partial_j\psi_\nu\bigr).
\end{equation}
In its divergence the terms $\partial_j\psi_\nu^\dagger\,\boldsymbol\sigma\,\partial_j\psi_\nu$ are real and drop out, leaving $\mathrm{Im}(\psi_\nu^\dagger\boldsymbol\sigma\nabla^2\psi_\nu)$. Substitute $\nabla^2\psi_\nu$ from \eqref{eq:KS}. The term with $v_s-E_\nu$ is real as well, and by \eqref{eq:pauli} the imaginary part of $\psi_\nu^\dagger\boldsymbol\sigma(\mathbf b_s\cdot\boldsymbol\sigma)\psi_\nu$ is $\mathbf b_s\times\psi_\nu^\dagger\boldsymbol\sigma\psi_\nu$. Hence
\begin{equation}\label{eq:balKS}
\frac{\hbar}{2}\sum_j\partial_j\mathbf J^s_j=(\mathbf b+\mathbf b_{xc})\times\mathbf m .
\end{equation}

For the interacting electrons, start from $\mathrm{Im}(\Psi^\dagger\boldsymbol\sigma_1\hat H\Psi)=\mathbf 0$, where the product includes the sum over all spin indices. Integrate over the positions of electrons $2$ to $N$ and multiply by $N$. The terms with $v$, with $\hat W$ and with the Zeeman energies of the other electrons are real. The kinetic terms of the other electrons are divergences and integrate to zero. The kinetic and Zeeman terms of electron 1 are treated as above, and give
\begin{equation}\label{eq:bal}
\frac{\hbar}{2}\sum_j\partial_j\mathbf J_j=\mathbf b\times\mathbf m,\qquad
\mathbf J_j=\frac{N\hbar}{m_e}\int\mathrm{Im}\bigl(\Psi^\dagger\boldsymbol\sigma_1\partial_j\Psi\bigr)\,d^3r_2\cdots d^3r_N ,
\end{equation}
with $\partial_j$ acting on $\mathbf r_1=\mathbf r$. Both systems have the same $\mathbf m$, so subtraction leaves
\begin{equation}\label{eq:local}
\boldsymbol\tau=\frac{\hbar}{2}\sum_j\partial_j\bigl(\mathbf J^s_j-\mathbf J_j\bigr).
\end{equation}
The local torque is the divergence of the difference between the Kohn-Sham and the interacting spin currents. Integrating \eqref{eq:local} recovers \eqref{eq:ztt} for ground states. Integrating \eqref{eq:balKS} and using \eqref{eq:ztt} gives $\int\mathbf b\times\mathbf m\,d^3r=\mathbf 0$: your applied field exerts no net torque on the Kohn-Sham ground state, just as \eqref{eq:bal} demands of the interacting one.

\medskip\noindent\textbf{The conical spiral.}
Take a uniform density $n$ in a periodic box of volume $V$, and the magnetisation
\begin{equation}\label{eq:spiral}
\mathbf m=m_0\,\mathbf e_m,\qquad \mathbf e_m=(\sin\theta\cos qz,\ \sin\theta\sin qz,\ \cos\theta),
\end{equation}
with $0<m_0<n$ and a cone angle $0<\theta<\pi$. The box holds a whole number of pitches $\lambda=2\pi/q$ along $z$, and I assume the third premise at this pair. The vectors
\begin{equation}
\mathbf e_\theta=(\cos\theta\cos qz,\ \cos\theta\sin qz,\ -\sin\theta),\qquad
\mathbf e_\phi=(-\sin qz,\ \cos qz,\ 0)
\end{equation}
complete a right-handed orthonormal frame, with $\mathbf e_m\times\mathbf e_\theta=\mathbf e_\phi$.

A common translation of all electrons commutes with $\hat T$ and $\hat W$. The arguments of Steps 2 and 4, repeated for translations, show that shifting the densities shifts $\mathbf b_{xc}$ by the same amount. For the spiral, a shift by any vector $\mathbf d$ equals a spin rotation: $\mathbf m(\mathbf r+\mathbf d)=R_z(qd_z)\,\mathbf m(\mathbf r)$, where $R_z$ rotates about the $z$ axis. By \eqref{eq:cov}, then, $\mathbf b_{xc}(\mathbf r+\mathbf d)=R_z(qd_z)\,\mathbf b_{xc}(\mathbf r)$. The frame vectors obey the same rule, so the field has constant components in that frame:
\begin{equation}
\mathbf b_{xc}=b_m\mathbf e_m+b_\theta\mathbf e_\theta+b_\phi\mathbf e_\phi,\qquad
\boldsymbol\tau=m_0\,(b_\phi\mathbf e_\theta-b_\theta\mathbf e_\phi).
\end{equation}
Over one pitch $\mathbf e_\phi$ averages to zero and $\mathbf e_\theta$ averages to $-\sin\theta\,\mathbf e_z$, with $\mathbf e_z$ the unit vector along $z$. Thus
\begin{equation}
\int\boldsymbol\tau\,d^3r=-V m_0\,b_\phi\sin\theta\;\mathbf e_z ,
\end{equation}
and the theorem forces $b_\phi=0$. At every point the field lies in the plane spanned by the cone axis and the local magnetisation.

The other two components follow from the energy density $\mathcal E=E_{xc}/V$. Since $\partial\mathbf m/\partial m_0=\mathbf e_m$ and $\partial\mathbf m/\partial\theta=m_0\mathbf e_\theta$, equation \eqref{eq:deriv} gives
\begin{equation}\label{eq:comp}
b_m=\frac{\partial\mathcal E}{\partial m_0},\qquad
b_\theta=\frac{1}{m_0}\frac{\partial\mathcal E}{\partial\theta},\qquad
\boldsymbol\tau=-\frac{\partial\mathcal E}{\partial\theta}\,\mathbf e_\phi .
\end{equation}
The local torque is therefore nonzero whenever $\partial\mathcal E/\partial\theta$, taken at fixed $n$, $m_0$ and $q$, is nonzero.

\medskip\noindent\textbf{A numerical illustration.}
To give you numbers I assume a model functional, the local exchange energy of the spin-polarised uniform gas plus a gradient term with a constant coefficient $\kappa$:
\begin{equation}\label{eq:model}
E_{xc}^{\mathrm{mod}}=\int\Bigl[\mathcal E_L+\frac{\kappa}{2}\sum_j|\partial_j\mathbf m|^2\Bigr]d^3r,\qquad
\mathcal E_L=-\frac{e^2}{4\pi\varepsilon_0}\,\frac{3k_Fn}{8\pi}\bigl[(1+\zeta)^{4/3}+(1-\zeta)^{4/3}\bigr].
\end{equation}
Here $e$ is the elementary charge, $\varepsilon_0$ the vacuum permittivity, $k_F=(3\pi^2n)^{1/3}$ and $\zeta=|\mathbf m|/n$. A constant rotation preserves both $|\mathbf m|$ and $|\partial_j\mathbf m|$, so the model obeys \eqref{eq:inv}; it is also invariant under translations. For $0<\zeta<1$ we vary $\mathbf m$, use $\delta|\mathbf m|=\mathbf m\cdot\delta\mathbf m/|\mathbf m|$ and integrate the gradient term by parts, which gives
\begin{equation}\label{eq:bmodel}
\mathbf b_{xc}=b_L\frac{\mathbf m}{|\mathbf m|}-\kappa\nabla^2\mathbf m,\qquad
b_L=-\frac{e^2}{4\pi\varepsilon_0}\,\frac{k_F}{2\pi}\bigl[(1+\zeta)^{1/3}-(1-\zeta)^{1/3}\bigr].
\end{equation}
The local term lies along $\mathbf m$ and exerts no torque. The gradient term gives $\boldsymbol\tau=\kappa\,\mathbf m\times\nabla^2\mathbf m=\kappa\sum_j\partial_j(\mathbf m\times\partial_j\mathbf m)$, a divergence, whose integral vanishes as \eqref{eq:ztt} requires.

For the spiral, the Laplacian multiplies the $x$ and $y$ components of $\mathbf m$ by $-q^2$ and annihilates the $z$ component. With $b_G=\kappa q^2m_0$ we find
\begin{equation}\label{eq:bspiral}
\mathbf b_{xc}=\bigl((b_L+b_G)\sin\theta\cos qz,\ (b_L+b_G)\sin\theta\sin qz,\ b_L\cos\theta\bigr).
\end{equation}
Projection on the local frame yields
\begin{equation}
b_m=b_L+b_G\sin^2\theta,\qquad b_\theta=b_G\sin\theta\cos\theta,\qquad b_\phi=0 .
\end{equation}
You obtain the same $b_m$ and $b_\theta$ from \eqref{eq:comp} with $\mathcal E=\mathcal E_L+\frac12\kappa q^2m_0^2\sin^2\theta$. The torque density is
\begin{equation}\label{eq:tspiral}
\boldsymbol\tau=\tau_0\,(\sin qz,\ -\cos qz,\ 0),\qquad \tau_0=\kappa q^2m_0^2\sin\theta\cos\theta .
\end{equation}

Let the gas stand for the conduction electrons of a model metal line. I assume a density $n=50$~nm$^{-3}$, a polarisation $\zeta=0.4$, a pitch $\lambda=2$~nm, a cone angle $\theta=\pi/6$ and a coefficient $\kappa=0.1$~meV\,nm$^5$; all the results that follow belong to this model. These values give $m_0=20$~nm$^{-3}$, $q=3.14$~nm$^{-1}$ and $k_F=11.4$~nm$^{-1}$, and hence $b_L=-719$~meV and $b_G=19.7$~meV.

The field has the component $b_m=-714$~meV along the magnetisation and $b_\theta=8.55$~meV across it. It thus points $\arctan(b_\theta/|b_m|)=0.686$ degrees away from $-\mathbf m$, and the torque density has the magnitude $\tau_0=171$~meV\,nm$^{-3}$ at every point. The table follows \eqref{eq:bspiral} and \eqref{eq:tspiral} through one pitch, with fields in meV and torque densities in meV\,nm$^{-3}$.

\begin{center}
\begin{tabular}{c|rrr|rr}
$z$ & $b_{xc,x}$ & $b_{xc,y}$ & $b_{xc,z}$ & $\tau_x$ & $\tau_y$ \\ \hline
$0$ & $-350$ & $0$ & $-623$ & $0$ & $-171$ \\
$\lambda/4$ & $0$ & $-350$ & $-623$ & $171$ & $0$ \\
$\lambda/2$ & $350$ & $0$ & $-623$ & $0$ & $171$ \\
$3\lambda/4$ & $0$ & $350$ & $-623$ & $-171$ & $0$
\end{tabular}
\end{center}

Now turn all the spins by $\pi/2$ about the $x$ axis, which sends a vector $(a_x,a_y,a_z)$ to $(a_x,-a_z,a_y)$. The magnetisation becomes $m_0(\sin\theta\cos qz,\,-\cos\theta,\,\sin\theta\sin qz)$, with the same energy. Inserting it into \eqref{eq:bmodel} gives, at $z=0$, the field $(-350,\ 623,\ 0)$~meV. This is the rotated field of the first row of the table, as \eqref{eq:cov} requires. If you instead turn the spins by the position-dependent angle $-qz$ about the $z$ axis, the spiral unwinds into a uniform magnetisation, and the energy density falls by $\frac12\kappa q^2m_0^2\sin^2\theta=49.3$~meV\,nm$^{-3}$. The model is thus invariant under global spin rotations without being invariant under local ones.

Finally, integrate \eqref{eq:tspiral} along $z$. The half pitch from $0$ to $\lambda/2$ receives a torque per unit area of $2\tau_0/q=109$~meV\,nm$^{-2}$ along $x$. The half pitch from $\lambda/2$ to $\lambda$ receives $-109$~meV\,nm$^{-2}$ along the same axis. Every point of the spiral feels an exchange-correlation torque, and the sum over each full pitch is zero.

\medskip\noindent
With best regards